# Selecting a perpendicular state at zero field with canted spin-orbit torque: verification in Python

```python
"""Zero-field switching of a perpendicular macrospin by canted spin torque.

Result under test: with polarization p = (0, cos(cant), sin(cant)), reversing
the current AND the starting state reverses the final state; where a pulse
selects one state from both starts, reversing the current alone reverses it.
Steady states under current obey, with u = m_z^2 and S = sin(cant),
    u^3 - u^2 + j^2 u - j^2 S^2 = 0,
and the state opposed to the torque is lost at j S = alpha sqrt(u)(3u-1)/2.
Symbols: m unit magnetization, j = damping-like field / anisotropy field,
alpha damping, tau = gamma * B_k * time, S = sin(cant angle).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, root

# Rough CoFeB/MgO-like free layer on a model spin source (SI units)
alpha = 0.02
B_k = 0.250
M_s = 1.0e6
thickness = 1.0e-9
diameter = 40e-9
efficiency = 0.30
pulse_time = 3.0e-9
temperature = 300.0
exchange = 15e-12
source_thickness = 5e-9
resistivity = 2.0e-6
oxide_conductivity = 1.4
oxide_heat_capacity = 1.6e6
MA_CM2 = 1e10

gamma = const.physical_constants["electron gyromag. ratio"][0]
tau_pulse = gamma * B_k * pulse_time
field_per_J = const.hbar * efficiency / (2 * const.e * M_s * thickness)
j_per_MA = field_per_J * MA_CM2 / B_k
rng = np.random.default_rng(7)


def cross(a, b):
    out = np.empty(np.broadcast_shapes(a.shape, b.shape))
    out[0] = a[1] * b[2] - a[2] * b[1]
    out[1] = a[2] * b[0] - a[0] * b[2]
    out[2] = a[0] * b[1] - a[1] * b[0]
    return out


def llg(m, pol, drive, field=0.0):
    """dm/dtau; arrays have shape (3, number of spins)."""
    effective = drive * cross(m, pol) + field
    effective[2] += m[2]
    torque = -cross(m, effective)
    return (torque + alpha * cross(m, torque)) / (1 + alpha**2)


def normalize(m):
    return m / np.sqrt((m * m).sum(axis=0))


def integrate(m, pol, drive, duration, steps, field=0.0):
    h = duration / steps
    for _ in range(steps):
        k1 = llg(m, pol, drive, field)
        k2 = llg(m + 0.5 * h * k1, pol, drive, field)
        k3 = llg(m + 0.5 * h * k2, pol, drive, field)
        k4 = llg(m + h * k3, pol, drive, field)
        m = normalize(m + h / 6 * (k1 + 2 * k2 + 2 * k3 + k4))
    return m


def polarization(cant):
    cant = np.atleast_1d(cant)
    return np.array([0 * cant, np.cos(cant), np.sin(cant)])


def steady_u(cant, j):
    r = np.roots([1, -1, j**2, -(j * np.sin(cant))**2])
    return np.sort(r[np.abs(r.imag) < 1e-7].real)


def steady_state(cant, j, u, sign):
    mz = sign * np.sqrt(u)
    s = np.sin(cant) / mz
    my = j**2 * np.cos(cant) * s / (u + j**2 * s**2)
    return np.array([-mz * my / (j * s), my, mz])


def linear_threshold(cant):
    def gap(j):
        u = steady_u(cant, j)[-1]
        return j * np.sin(cant) - alpha * np.sqrt(u) * (3 * u - 1) / 2
    return brentq(gap, 1e-4, 0.49)


def folds(cant):
    x = np.sin(cant)**2
    rad = np.sqrt((1 - x) * (1 - 9 * x)**3)
    base = 1 + 18 * x - 27 * x**2
    return np.sqrt((base - rad) / 8), np.sqrt((base + rad) / 8)


# --- Steady states: blind root search against the cubic; stability by
#     finite differences against the trace and determinant formulas
for degrees, j in ((8.0, 0.4), (30.0, 0.3)):
    cant = np.radians(degrees)
    pol = polarization(cant)
    predicted = steady_u(cant, j)

    def residual(v):
        return llg(v[:, None], pol, j)[:, 0] + (v @ v - 1) * v

    found = []
    for _ in range(150):
        sol = root(residual, normalize(rng.normal(size=3)), tol=1e-12)
        good = np.max(np.abs(residual(sol.x))) < 1e-10
        if good and abs(sol.x @ sol.x - 1) < 1e-8:
            found.append(sol.x[2]**2)
    found = np.array(found)
    distance = np.abs(found[:, None] - predicted[None, :])
    assert np.all(distance.min(axis=1) < 1e-6)
    assert np.all(distance.min(axis=0) < 1e-6)
    for u in predicted:
        for sign in (1, -1):
            m0 = steady_state(cant, j, u, sign)
            assert np.max(np.abs(llg(m0[:, None], pol, j))) < 1e-9
            e1 = normalize(np.cross(m0, [1.0, 0.3, 0.2]))
            e2 = np.cross(m0, e1)
            basis = np.array([e1, e2])
            eps = 1e-5
            jac = np.empty((2, 2))
            for k in range(2):
                hi = normalize(m0 + eps * basis[k])[:, None]
                lo = normalize(m0 - eps * basis[k])[:, None]
                slope = (llg(hi, pol, j) - llg(lo, pol, j))[:, 0] / (2 * eps)
                jac[:, k] = basis @ slope
            trace = (-2 * j * np.sin(cant) / m0[2] + alpha * (1 - 3 * u))
            trace /= 1 + alpha**2
            det = (3 * u**2 - 2 * u + j**2) / (1 + alpha**2)
            assert abs(np.trace(jac) - trace) < 1e-6
            assert abs(np.linalg.det(jac) - det) < 1e-6

# --- Folds: the number of real roots must change exactly there
for degrees in (3.0, 8.0, 15.0):
    cant = np.radians(degrees)
    low, high = folds(cant)
    counts = [len(steady_u(cant, x)) for x in
              (low * 0.999, low * 1.001, high * 0.999, high * 1.001)]
    assert counts == [1, 3, 3, 1]
assert all(len(steady_u(np.radians(22.0), x)) == 1
           for x in np.linspace(0.02, 1.5, 300))

# --- Linear threshold: small deviations must decay below and grow above
cant_w = np.radians(20.0)
pol_w = polarization(cant_w)
drives = linear_threshold(cant_w) * np.array([0.8, 1.2])
us = [steady_u(cant_w, x)[-1] for x in drives]
fixed = np.array([steady_state(cant_w, x, u, -1)
                  for x, u in zip(drives, us)]).T
start = normalize(fixed + np.array([[1e-3], [0.0], [0.0]]))
end = integrate(start, pol_w, drives, 600.0, 6000)
log_growth = np.log(np.linalg.norm(end - fixed, axis=0)
                    / np.linalg.norm(start - fixed, axis=0))
rates = [(2 * x * np.sin(cant_w) / np.sqrt(u) + alpha * (1 - 3 * u))
         / (2 * (1 + alpha**2)) for x, u in zip(drives, us)]
assert log_growth[0] < -1 and log_growth[1] > 1
# tolerance covers the slightly elliptical orbit
assert np.max(np.abs(log_growth - 600 * np.array(rates))) < 0.2

# --- Reversal theorem with field-like torque and static x field; a static
#     z field is the control that must break it
half_turn_x = np.array([1.0, -1.0, -1.0])


def path(m0, j, static):
    pol = polarization(np.radians(17.0))
    field = 0.4 * j * pol + np.array(static)[:, None]
    sol = solve_ivp(lambda t, y: llg(y[:, None], pol, j, field)[:, 0],
                    (0, 20), m0, method="DOP853", rtol=1e-9, atol=1e-11,
                    t_eval=np.linspace(0, 20, 201))
    return sol.y


m0 = normalize(np.array([0.5, -0.3, 0.7]))
mismatch = []
for static in ([0.1, 0.0, 0.0], [0.0, 0.0, 0.05]):
    forward = path(m0, 0.3, static)
    backward = path(half_turn_x * m0, -0.3, static)
    mismatch.append(np.max(np.abs(backward - half_turn_x[:, None] * forward)))
assert mismatch[0] < 1e-6 and mismatch[1] > 0.02

# --- Switching maps, both starts, both current signs, different time steps
angles = np.array([0.0, 2.0, 5.0, 10.0, 15.0, 20.0, 30.0, 40.0])
currents = np.arange(2.0, 161.0, 2.0)
A, C = np.meshgrid(np.radians(angles), currents * j_per_MA, indexing="ij")


def switching_map(direction, steps):
    pol = polarization(np.tile(A.ravel(), 2))
    drive = direction * np.tile(C.ravel(), 2)
    m = np.zeros((3, drive.size))
    m[2, :A.size] = 1.0
    m[2, A.size:] = -1.0
    return integrate(m, pol, drive, tau_pulse, steps)[2].reshape(2, *A.shape)


plus = switching_map(+1, 2200)
minus = switching_map(-1, 2640)
decided = np.abs(plus) > 0.02
assert np.all(np.sign(minus[::-1])[decided] == -np.sign(plus)[decided])
selected_up = np.all(plus > 0.02, axis=0)
selected_down = np.all(plus < -0.02, axis=0)
kept = (plus[0] > 0.02) & (plus[1] < -0.02)
exchanged = (plus[0] < -0.02) & (plus[1] > 0.02)
assert selected_up.any() and np.all(minus[:, selected_up] < 0)
assert np.all(minus[0][kept] > 0) and np.all(minus[1][kept] < 0)
assert np.max(np.abs(plus[0, 0] + plus[1, 0])) < 1e-3
strong = (C * np.sin(A) - alpha) * tau_pulse > 10
assert strong.sum() > 50
assert np.all(plus[:, strong] > 0) and np.all(minus[:, strong] < 0)


def letter(up_start, down_start):
    if min(abs(up_start), abs(down_start)) < 0.02:
        return "?"
    if up_start > 0:
        return "U" if down_start > 0 else "k"
    return "x" if down_start > 0 else "D"


# --- Working point: independent adaptive integrator, then free relaxation
J_w = 40.0
j_w = J_w * j_per_MA
times = np.linspace(0, tau_pulse, 3001)
sol = solve_ivp(lambda t, y: llg(y[:, None], pol_w, j_w)[:, 0],
                (0, tau_pulse), [0.0, 0.0, -1.0], method="DOP853",
                rtol=1e-9, atol=1e-11, t_eval=times)
ia = int(np.argmin(abs(angles - 20)))
ic = int(np.argmin(abs(currents - J_w)))
assert abs(sol.y[2, -1] - plus[1, ia, ic]) < 1e-3
assert selected_up[ia, ic]
last_negative = np.nonzero(sol.y[2] < 0)[0][-1]
crossing_ns = times[last_negative] / (gamma * B_k) * 1e9

relax_tau = gamma * B_k * 5e-9
before = np.array([sol.y[:, -1], normalize(np.array([0.3, 0.9, 0.05])),
                   normalize(np.array([0.3, 0.9, -0.05]))]).T
after = integrate(before, pol_w, 0.0, relax_tau, 4400)
ratio = lambda m: m[2] / np.hypot(m[0], m[1])
law = ratio(before) * np.exp(alpha * relax_tau / (1 + alpha**2))
assert np.allclose(ratio(after), law, rtol=1e-3)

# --- Thermal noise: check its strength, then count selection errors
volume = np.pi * diameter**2 / 4 * thickness
barrier = M_s * B_k * volume / (2 * const.k * temperature)


def noisy(m, pol, drive, steps):
    h = tau_pulse / steps
    width = np.sqrt(alpha / (barrier * h))
    for _ in range(steps):
        kick = width * rng.normal(size=m.shape)
        k1 = llg(m, pol, drive, kick)
        k2 = llg(m + h * k1, pol, drive, kick)
        m = normalize(m + 0.5 * h * (k1 + k2))
    return m


cold = np.zeros((3, 2000))
cold[2] = 1.0
warm = noisy(cold, pol_w, 0.0, 2640)
spread = np.mean(1 - warm[2]**2)
weight = lambda x: np.exp(barrier * (x * x - 1))
boltzmann = (quad(lambda x: (1 - x * x) * weight(x), 0, 1)[0]
             / quad(weight, 0, 1)[0])
# 2000 samples give about 2 percent statistical error
assert abs(spread / boltzmann - 1) < 0.12
n = 1000
ups, downs = warm[:, :n], half_turn_x[:, None] * warm[:, n:]
batch = np.concatenate([ups, downs, ups, downs], axis=1)
signs = np.repeat([1.0, 1.0, -1.0, -1.0], n)
final = noisy(batch, pol_w, signs * j_w, 2640)[2].reshape(4, n)
success = [np.mean(final[0] > 0), np.mean(final[1] > 0),
           np.mean(final[2] < 0), np.mean(final[3] < 0)]

# --- Neglected fields at the working point: columns are
#     (+J up start, +J down start, -J up start, -J down start)
poles = np.zeros((3, 4))
poles[2] = [1, -1, 1, -1]
drive4 = j_w * np.array([1, 1, -1, -1])
stray = np.array([[0.0], [0.0], [-0.010 / B_k]])
variants = [("field-like ratio +0.5", 0.5 * drive4 * pol_w),
            ("field-like ratio -0.5", -0.5 * drive4 * pol_w),
            ("stray B_z = -10 mT", stray)]


def heating(J_MA):
    flux = (J_MA * MA_CM2)**2 * resistivity * source_thickness
    return 2 * flux * np.sqrt(pulse_time / (np.pi * oxide_conductivity
                                            * oxide_heat_capacity))


wall = np.pi * np.sqrt(exchange / (M_s * B_k / 2))
oersted = const.mu_0 * J_w * MA_CM2 * source_thickness / 2

print(f"B_k {B_k*1e3:.0f} mT, M_s {M_s/1e3:.0f} kA/m, damping {alpha}")
print(f"disc {diameter*1e9:.0f} nm x {thickness*1e9:.0f} nm, "
      f"efficiency {efficiency}, T {temperature:.0f} K")
print(f"pulse {pulse_time*1e9:.1f} ns = {tau_pulse:.1f} reduced units")
print(f"torque field per MA/cm2: {field_per_J*MA_CM2*1e3:.4f} mT; "
      f"j per MA/cm2: {j_per_MA:.5f}")
print(f"in-plane fold j=1/2 at {0.5/j_per_MA:.1f} MA/cm2")
print("folds at 10 deg: j = %.4f and %.4f" % folds(np.radians(10.0)))
print("m_z sign at pulse end, no noise: U/D up/down from both starts, k kept, x exchanged, ? undecided")
for name, data in (("+J", plus), ("-J", minus)):
    print(f"map {name}, columns |J| = 10,20,...,160 MA/cm2")
    for i, angle in enumerate(angles):
        row = " ".join(letter(data[0, i, k], data[1, i, k])
                       for k in range(4, len(currents), 5))
        print(f"{angle:4.0f} deg  {row}")
print("+J cells of %d: up %d, down %d, kept %d, exchanged %d" % (
    A.size, selected_up.sum(), selected_down.sum(), kept.sum(),
    exchanged.sum()))
print("cant deg | linear j, MA/cm2 | first selecting, all above (MA/cm2)")
for i, angle in enumerate(angles[1:], start=1):
    jc = linear_threshold(np.radians(angle))
    hits = np.nonzero(selected_up[i])[0]
    misses = np.nonzero(~selected_up[i])[0]
    first = f"{currents[hits[0]]:.0f}" if len(hits) else "none"
    if selected_up[i, -1]:
        above = f"{currents[misses[-1] + 1 if len(misses) else 0]:.0f}"
    else:
        above = "none"
    print(f"{angle:4.0f} | {jc:.4f}, {jc/j_per_MA:.1f} | {first}, {above}")
print(f"working point 20 deg, {J_w:.0f} MA/cm2: j = {j_w:.4f}, "
      f"j sin(cant) = {j_w*np.sin(cant_w):.4f}")
print(f"down start: last equator crossing {crossing_ns:.2f} ns, "
      f"m_z at pulse end {sol.y[2,-1]:.4f}")
print(f"m_z 5 ns after the pulse {after[2,0]:.5f}")
print(f"symmetry mismatch: x field {mismatch[0]:.1e}, "
      f"z field {mismatch[1]:.2f}")
print(f"barrier {barrier:.1f} kT at 300 K; "
      f"tilt^2 {spread:.4f}, Boltzmann {boltzmann:.4f}")
print("thermal success +J up,down; -J up,down starts: "
      + ", ".join(f"{x:.3f}" for x in success))
for name, field in variants:
    mz = integrate(poles, pol_w, drive4, tau_pulse, 2640, field)[2]
    print(f"{name}: m_z ends " + ", ".join(f"{x:.3f}" for x in mz))
print(f"heating estimate: {heating(J_w):.0f} K at {J_w:.0f}, "
      f"{heating(160.0):.0f} K at 160 MA/cm2")
print(f"100 K rise at {J_w*np.sqrt(100/heating(J_w)):.1f} MA/cm2")
print(f"wall width {wall*1e9:.1f} nm; Oersted field {oersted*1e3:.2f} mT")
print("all good")
```

Output:

```
B_k 250 mT, M_s 1000 kA/m, damping 0.02
disc 40 nm x 1 nm, efficiency 0.3, T 300 K
pulse 3.0 ns = 132.1 reduced units
torque field per MA/cm2: 0.9873 mT; j per MA/cm2: 0.00395
in-plane fold j=1/2 at 126.6 MA/cm2
folds at 10 deg: j = 0.3365 and 0.5161
m_z sign at pulse end, no noise: U/D up/down from both starts, k kept, x exchanged, ? undecided
map +J, columns |J| = 10,20,...,160 MA/cm2
   0 deg  k k k k k k k k k k ? ? ? ? ? ?
   2 deg  k k k k k k k k k U U U U U U U
   5 deg  k k k k k k U U U U U U U U U U
  10 deg  k k k k U U U U U U U U U U U U
  15 deg  k k k U U U U U U U U U U U U U
  20 deg  k k U U U U U U U U U U U U U U
  30 deg  k k U U U U U U U U U U U U U U
  40 deg  k U U U U U U U U U U U U U U U
map -J, columns |J| = 10,20,...,160 MA/cm2
   0 deg  k k k k k k k k k k ? ? ? ? ? ?
   2 deg  k k k k k k k k k D D D D D D D
   5 deg  k k k k k k D D D D D D D D D D
  10 deg  k k k k D D D D D D D D D D D D
  15 deg  k k k D D D D D D D D D D D D D
  20 deg  k k D D D D D D D D D D D D D D
  30 deg  k k D D D D D D D D D D D D D D
  40 deg  k D D D D D D D D D D D D D D D
+J cells of 640: up 408, down 0, kept 201, exchanged 0
cant deg | linear j, MA/cm2 | first selecting, all above (MA/cm2)
   2 | 0.3819, 96.7 | 96, 96
   5 | 0.2089, 52.9 | 70, 70
  10 | 0.1123, 28.4 | 46, 46
  15 | 0.0764, 19.4 | 36, 36
  20 | 0.0581, 14.7 | 30, 30
  30 | 0.0399, 10.1 | 22, 22
  40 | 0.0311, 7.9 | 18, 18
working point 20 deg, 40 MA/cm2: j = 0.1580, j sin(cant) = 0.0540
down start: last equator crossing 1.40 ns, m_z at pulse end 0.9885
m_z 5 ns after the pulse 1.00000
symmetry mismatch: x field 0.0e+00, z field 0.49
barrier 37.9 kT at 300 K; tilt^2 0.0261, Boltzmann 0.0267
thermal success +J up,down; -J up,down starts: 1.000, 0.995, 0.998, 1.000
field-like ratio +0.5: m_z ends 0.987, 0.986, -0.986, -0.987
field-like ratio -0.5: m_z ends 0.985, 0.103, -0.103, -0.985
stray B_z = -10 mT: m_z ends 0.988, 0.983, -0.991, -0.990
heating estimate: 66 K at 40, 1057 K at 160 MA/cm2
100 K rise at 49.2 MA/cm2
wall width 34.4 nm; Oersted field 1.26 mT
all good
```
